# What oxide permittivity does an internal photoemission slope give?

## Question

An exercise on internal photoemission from a metal gate into SiO2 says that the threshold photon energy falls linearly with the square root of the oxide field, with a slope of 0.26 eV per $(\mathrm{MV/cm})^{1/2}$. I am asked to find the relative permittivity of the oxide from the image-force law.

The electron at distance $x$ from the metal has an image at distance $2x$. I multiplied its charge by the potential of the image and took the energy as $-q^2/(8\pi\varepsilon_0\varepsilon_r x)$. Adding $-qFx$ and finding the maximum, I get a lowering $q\sqrt{qF/(2\pi\varepsilon_0\varepsilon_r)}$ and from it $\varepsilon_r\approx4.3$. That looks close enough to the static value, 3.9, but I am told it is wrong. Where is the error, which permittivity should come out, and would the answer change if the electrons came from silicon?

## Answer

The error is a factor of 2 in the image energy. It passes straight into $\varepsilon_r$, and here it happens to land near the static permittivity.

### The image force and its energy

Let the oxide fill $z>0$ and the emitter $z<0$. The electron, of charge $-q$ with $q>0$, sits at $z=x$. To cover both of your cases, give the emitter a relative permittivity $\varepsilon_s$; a metal is the limit $\varepsilon_s\to\infty$. Let $R_1$ be the distance from the electron to the point of observation, and $R_2$ the distance from the mirror point $z=-x$. Try the potentials

$$\phi_{\rm ox}=-\frac{q}{4\pi\varepsilon_0\varepsilon_r}\left(\frac1{R_1}-\frac{\kappa}{R_2}\right),\qquad
\phi_{\rm em}=-\frac{q}{4\pi\varepsilon_0\varepsilon_r}\,\frac{\beta}{R_1}.$$

On the interface $R_1=R_2$, so continuity of the potential requires $1-\kappa=\beta$. There $\partial_z(1/R_1)=x/R_1^3$ and $\partial_z(1/R_2)=-x/R_1^3$, so continuity of the normal displacement requires $\varepsilon_r(1+\kappa)=\varepsilon_s\beta$. Eliminating $\beta$ gives

$$\kappa=\frac{\varepsilon_s-\varepsilon_r}{\varepsilon_s+\varepsilon_r},\qquad \kappa\to1\ \text{for a metal}.$$

The image charge is $+\kappa q$ at distance $2x$. It pulls the electron toward the emitter with the force

$$f(x)=-\frac{\kappa q^2}{4\pi\varepsilon_0\varepsilon_r(2x)^2}=-\frac{A}{x^2},\qquad A=\frac{\kappa q^2}{16\pi\varepsilon_0\varepsilon_r}.$$

The potential energy, taken as zero far away, follows from the work:

$$U(x)=-\int_\infty^x f(s)\,ds=\int_\infty^x\frac{A}{s^2}\,ds=-\frac{A}{x}.$$

For a metal this is $-q^2/(16\pi\varepsilon_0\varepsilon_r x)$, half of your expression. The product of charge and potential would be the energy in the field of a fixed charge. The image is not fixed: as the electron approaches, the charge induced on the metal keeps its total but gathers into a smaller area beneath the electron, and the image moves accordingly.

As a check, the two interface conditions were solved numerically for each lateral wave number and the results summed, without assuming an image. For a metal, $\varepsilon_r=2.13$ and $x=1$ nm, this gives an energy of $-0.1690$ eV, and integrating the force from infinity gives the same value.

### The barrier top

Let $F>0$ be the magnitude of the oxide field, directed so that it pulls electrons away from the emitter. With energies counted from the metal's Fermi level and $\phi_0$ the barrier at zero field,

$$V(x)=\phi_0-qFx-\frac{A}{x}.$$

The applied force is $qF$, with no further division by $\varepsilon_r$, because $F$ is already the field inside the oxide. Setting the derivative to zero,

$$V'(x)=-qF+\frac{A}{x^2}=0\quad\Rightarrow\quad x_m=\sqrt{\frac{A}{qF}} .$$

Since $V''(x_m)=-2A/x_m^3<0$, this is a maximum. At this point $qFx_m=A/x_m=\sqrt{AqF}$, so the field and the image contribute equally, and the lowering is

$$\Delta\phi=2\sqrt{AqF}=q\sqrt{\frac{\kappa\,qF}{4\pi\varepsilon_0\varepsilon_r}} .$$

This is the square-root law. Its slope in volts, $S=\Delta\phi/(q\sqrt F)$, satisfies

$$S^2=\frac{\kappa\,q}{4\pi\varepsilon_0\varepsilon_r}.$$

### Inversion for a metal

With $\kappa=1$, $\varepsilon_r=q/(4\pi\varepsilon_0S^2)$. The constant is $q/(4\pi\varepsilon_0)=1.440$ V nm, and 1 MV/cm is 0.1 V/nm. Therefore

$$\varepsilon_r=\frac{1.440\times0.1}{0.26^2}=\frac{0.1440}{0.0676}=2.13 .$$

Because $\varepsilon_r\propto S^{-2}$, a small relative error in $S$ appears doubled, with opposite sign, in $\varepsilon_r$. If 0.26 is a rounded number, the slope lies between 0.255 and 0.265, and $\varepsilon_r$ between 2.21 and 2.05. "Near 2.1" is as much as the data support.

### Which permittivity is this?

The square of the refractive index, with $n\approx1.46$, is 2.13. The static value 3.9 would give a slope of 0.192, well below 0.26. The result therefore agrees with the electronic part of the response, without the displacement of the ions.

The time scale makes this plausible. An electron of mass $0.5\,m_0$ whose energy is 0.3 eV above the barrier top needs

$$t=\int_0^{x_m}\frac{dx}{\sqrt{2[E-V(x)]/m}}\approx2.3\ \text{fs}$$

to reach the top at 1 MV/cm. A polar vibration of about 0.15 eV has a period of 27.6 fs, so $\omega t=0.53$. An undamped oscillator at rest, suddenly subjected to a constant force, has by then moved by $1-\cos0.53\approx0.14$ of its static displacement. For such an electron the lattice is mostly, but not completely, left behind. Electrons that barely clear the top take longer: at 0.03 eV above it the time is about 5 fs, and the same estimate gives 0.6 of the static displacement. The fitted $\varepsilon_r$ is best called an effective value close to the optical one.

### Electrons from silicon

Silicon screens less completely than a metal. Put $r=4\pi\varepsilon_0S^2/q=0.0676/0.1440=0.469$. The slope formula becomes

$$r\,\varepsilon_r(\varepsilon_s+\varepsilon_r)=\varepsilon_s-\varepsilon_r
\quad\Rightarrow\quad
r\varepsilon_r^2+(r\varepsilon_s+1)\varepsilon_r-\varepsilon_s=0 .$$

The product of the roots is negative, so there is one positive root:

$$\varepsilon_r=\frac{-(r\varepsilon_s+1)+\sqrt{(r\varepsilon_s+1)^2+4r\varepsilon_s}}{2r}=1.61
\quad\text{for }\varepsilon_s=11.7 .$$

The same slope thus means 2.13 for a metal emitter and 1.61 for silicon. Conversely, if the oxide is held at 2.13, then $\kappa=0.692$ and silicon should show a slope of $0.26\sqrt{0.692}=0.216$. This treats silicon as a plain dielectric; screening by a dense layer of free carriers at its surface is not included. Nor is band bending. At an oxide field of 1 MV/cm the field just inside the silicon is about 0.33 MV/cm, so an electron excited 1 nm deep starts about 0.03 eV higher than one at the surface. This lowers the threshold further as the field grows, and can steepen the slope by an amount comparable with the difference between 0.216 and 0.26; how much depends on the escape depth and on the free carriers near the surface. The silicon numbers therefore show the effect of the image factor alone and are not a prediction for a real measurement.

### Numbers for an aluminium gate

Take rough values for aluminium on thermal SiO2: $\phi_0=3.2$ eV, an oxide 50 nm thick, and 300 K. With $\varepsilon_r=2.13$ the barrier is:

| $F$ (MV/cm) | $x_m$ (nm) | lowering (eV) | threshold (eV) |
|---|---|---|---|
| 0.25 | 2.60 | 0.130 | 3.070 |
| 1.00 | 1.30 | 0.260 | 2.940 |
| 2.25 | 0.87 | 0.390 | 2.810 |

As $F\to0$ the top moves outward as $F^{-1/2}$, and the law fails once $x_m$ is comparable with the oxide thickness. Here that limit is remote: treating the second electrode as a metal too shifts the threshold at 0.25 MV/cm by only $-0.022$ meV. At high field the top moves toward the metal, where a sharp interface and a classical image become doubtful.

### What can bias the slope

A threshold is extracted from a yield curve, which is not perfectly sharp. In Fowler's model the number of excited electrons with normal energy $E$ is proportional to $h\nu-E$ at zero temperature. With a sharp barrier top at $\phi$, the yield is

$$Y\propto\int_\phi^{h\nu}(h\nu-E)\,dE=\tfrac12(h\nu-\phi)^2,$$

so a straight line through $\sqrt Y$ meets zero at $\phi$.

Tunnelling blurs the step. Near its top the barrier is an inverted parabola with $\omega^2=|V''|/m=2qF/(mx_m)$. Its transmission is $1/[1+e^{(V_{\max}-E)/w}]$, with $w=\hbar\omega/2\pi$. Since $x_m\propto F^{-1/2}$, $w\propto F^{3/4}$; it rises from 0.009 eV at 0.25 MV/cm to 0.045 eV at 2.25 MV/cm.

This smooth step is an average over sharp steps with variance $\pi^2w^2/3$. The thermal Fermi edge adds $\pi^2(kT)^2/3$ in the same way. Averaging the quadratic yield, with $u=h\nu-\phi$ well above the blur, gives

$$2Y\propto u^2+c,\qquad c=\frac{\pi^2}{3}\left[w^2+(kT)^2\right].$$

For small $c$, the tangent to $\sqrt{u^2+c}$ at $u_0$ meets zero at $u=-c/u_0$, so the apparent threshold is too low. At the middle of a photon window from 3.4 to 4.0 eV, this estimate gives about 4 meV at the lowest field and 10 meV at the highest. Line fits to simulated yields give 4 and 11 meV.

The shift grows with field, so in this parabolic model the fitted slope rises from 0.260 to 0.266 and the simple inversion returns 2.03. Within the semiclassical treatment the parabola overstates the effect, because the barrier is asymmetric: semiclassical transmission through the full image barrier gives a shift of about 8 meV at the highest field, a slope near 0.263 and a permittivity near 2.08. Thermal blur alone acts the other way (0.2586, giving 2.15): $kT$ is fixed while $u_0$ grows with field, so its shift shrinks.

These estimates let the transmission reach 1 just above the top, which is not reliable here. The semiclassical picture fails in the image well below about $\hbar^2/(2mA)\approx0.45$ nm, not small against $x_m=0.87$ nm, so electrons above the top are partly reflected. Solving the one-dimensional Schrödinger equation for the same barrier, with the image potential cut off 0.01 to 0.1 nm from the metal, gives at the highest field a transmission of 0.64 to 0.85 at 0.2 eV above the top, rising to 0.81 to 0.98 at 0.8 eV. A transmission that rises across the window bends $\sqrt Y$ upward. The same line fit then puts the threshold 0.04 to 0.08 eV too high at the highest field, the slope at 0.17 to 0.22 and the inverted permittivity at about 2.9 to 4.9, depending on the cutoff and on the mass and band depth assumed in the metal. This bias has the opposite sign, is larger, and depends on interface details that the model does not fix, so the tunnelling figures above are not a full account of the quantum correction.

Two other errors are of similar size to the tunnelling and thermal blur:

- **Reference planes.** Suppose the field energy is counted from a plane 0.05 nm farther into the oxide than the image plane. The threshold then rises by $qF\times0.05$ nm, and the fitted slope becomes 0.250, giving 2.30. The opposite displacement gives 0.270 and 1.98.
- **Oxide voltage.** Reading it 0.1 V too high makes every field 0.02 MV/cm too large. Since $\sqrt F$ is raised most at low field, the points span a shorter range of $\sqrt F$ for the same fall in threshold, and the slope becomes 0.2633, giving 2.08.

### Comparison with a real gate

The chosen fields reach about 0.23 of a rough breakdown field of 10 MV/cm. Dark tunnelling from the Fermi level is negligible in this model, with a Fowler–Nordheim exponent at the highest field of $-123$ for the triangular barrier and about $-120$ with the image potential included. The model also assumes that the oxide holds no trapped charge, which a real oxide may not satisfy. A negative sheet close to the metal, but beyond $x_m$, reduces the field at the barrier top. To produce the 0.02 MV/cm error above, its density must be

$$N=\frac{\varepsilon_0\,(3.9)\,\Delta F}{q}=\frac{3.9\times0.002\ \text{V/nm}}{4\pi\times1.440\ \text{V nm}}\approx4\times10^{10}\ \text{cm}^{-2}.$$

The static permittivity belongs here because the trapped charge stays put. Acting as a uniform sheet, it would move the inferred value from 2.13 to 2.08. This gives only the scale: at such a density the charges are about 50 nm apart, so those within a few nanometres of the metal reduce the field in patches, not evenly. With the given slope, the correct image energy yields 2.13; your 4.3 is twice that value, so it came from the doubled image energy and not from the static response of the oxide. How closely a slope fitted to real yield curves follows the image-force law is a separate question, and reflection at the interface is the least certain part of it. The main values are in the numerical output below.

## Numbers as computed

```
q/(4 pi eps0) = 1.4400 V nm
given slope S = 0.26 eV/(MV/cm)^0.5
slope for eps_r = 1: 0.3795 eV/(MV/cm)^0.5
eps_r, metal emitter, formula = 2.130
eps_r, metal emitter, root search = 2.130
eps_r for S = 0.265 and 0.255: 2.05, 2.21
silicon permittivity (rough) = 11.7
image factor, silicon emitter, at eps_r above = 0.692
eps_r if emitter is silicon, formula = 1.614
eps_r if emitter is silicon, root search = 1.614
oxide index n (rough) = 1.46, n^2 = 2.13
slope for static eps_r 3.9 (rough) = 0.192 eV/(MV/cm)^0.5
image energy at 1 nm = -0.1690 eV; work of the force = -0.1690 eV
example: phi0 = 3.2 eV, oxide 50 nm, mass 0.5 m0, 300 K
F (MV/cm), x_m (nm), lowering (eV), threshold (eV), tunnel width w (eV), threshold from yield line (eV):
  0.2500  2.60  0.130  3.070  0.009  3.066
  0.5625  1.73  0.195  3.005  0.016  3.000
  1.0000  1.30  0.260  2.940  0.024  2.934
  1.5625  1.04  0.325  2.875  0.034  2.867
  2.2500  0.87  0.390  2.810  0.045  2.799
transit to x_m at 1 MV/cm, 0.3 eV above top = 2.3 fs
polar phonon period (0.15 eV, rough) = 27.6 fs
angular frequency times transit time = 0.53
WKB/parabolic exponent 0.05 eV below top, 1 MV/cm = 1.035
photon window of yield line = 3.4 to 4.0 eV
kT = 0.0259 eV
with thermal smearing: slope = 0.2586 eV/(MV/cm)^0.5, inverted eps_r = 2.15
with thermal smearing + tunnelling: slope = 0.2661 eV/(MV/cm)^0.5, inverted eps_r = 2.03
with plane mismatch 0.05 nm: slope = 0.2500 eV/(MV/cm)^0.5, inverted eps_r = 2.30
with oxide voltage read 0.1 V too high: slope = 0.2633 eV/(MV/cm)^0.5, inverted eps_r = 2.08
field error from that voltage = 0.020 MV/cm
second-electrode shift at 0.25 MV/cm = -0.022 meV
Fowler-Nordheim exponent at 2.25 MV/cm = -123
top field / breakdown field (10 MV/cm, rough) = 0.23
```
